# Misfit strain and the Landau coefficients of epitaxial (001) perovskite films, part 2

A coherent, uniform perovskite film on a thick substrate has polarisation $P$ along its normal, axis 3. Axes 1 and 2 lie in the plane. The substrate fixes the in-plane strains at the misfit $u_m$, measured from the unstressed cubic lattice. The top face is free, so $\sigma_3=\sigma_4=\sigma_5=0$ (5 is the shear 13). Tension is positive, and the electrodes are ideal and short-circuited unless stated otherwise.

The unstressed free crystal has energy $G_0=a_1P^2+a_{11}P^4+a_{111}P^6$, with $a_{111}>0$, and spontaneous strains $Q_{12}P^2$ in the plane and $Q_{11}P^2$ along the normal. With strain $\mathbf u$, spontaneous strain $\mathbf u^0$ and stiffness matrix $\mathsf c$, the energy at given strain is

$$H(P,\mathbf u)=G_0(P)+\tfrac12(\mathbf u-\mathbf u^0)\cdot\mathsf c\,(\mathbf u-\mathbf u^0). \tag{12}$$

Minimising over the free strains, including the out-of-plane strain $u_3$, gives the film energy

$$F(P)=G_0(P)+\frac{(u_m-Q_{12}P^2)^2}{S}, \tag{14}$$

$$F(P)=\frac{u_m^2}{S}+a_3^*P^2+a_{33}^*P^4+a_{111}P^6, \tag{15}$$

$$\boxed{a_3^*=a_1-\frac{2Q_{12}u_m}{s_{11}+s_{12}},\qquad a_{33}^*=a_{11}+\frac{Q_{12}^2}{s_{11}+s_{12}}.} \tag{16}$$

Here $s_{11}$, $s_{12}$ and, for shear, $s_{44}$ are compliances, and $S=s_{11}+s_{12}$. The in-plane stress is

$$\sigma=\frac{u_m-Q_{12}P^2}{S}. \tag{10}$$

In the numerical listing, $Q_{44}$ is the electrostrictive coefficient for shear and $a_{123}$ couples all three components of $\mathbf P$.

The example is lead titanate with rough parameters and a misfit roughly that of strontium titanate: $u_m=-1.5\,\%$, thickness $d=20$ nm, temperature $T=300$ K. Energies are in MJ/m³ (the same as MPa), and $P$ in the formulas is in C/m². The quadratic coefficient is $a_1=\alpha_0(T-T_0)$, with $\alpha_0=0.38$ MJ m/(C² K) and $T_0=750$ K, so $a_1=-171$ MJ m/C² at 300 K. Also $a_{11}=-70$ MJ m⁵/C⁴, $Q_{12}=-0.026$ m⁴/C² and $S=5.5\times10^{-6}$ MPa⁻¹. The misfit adds $-141.8$ to $a_1$, giving $a_3^*=-312.8$ MJ m/C². Clamping adds $122.9$ to $a_{11}$, giving $a_{33}^*=52.9$ MJ m⁵/C⁴.

### The transition

With $x=P^2$, the condition $dF/dP=0$ for $P\ne0$ is $a_3^*+2a_{33}^*x+3a_{111}x^2=0$. For $a_3^*<0$ it has one positive root,

$$P^2=\frac{-a_{33}^*+\sqrt{a_{33}^{*2}-3a_3^*a_{111}}}{3a_{111}} . \tag{20}$$

If $a_{33}^*>0$, then for $a_3^*\ge0$ each polar term in $F$ is non-negative and $P=0$ is the minimum. Just below $a_3^*=0$, (20) gives $P^2\approx-a_3^*/(2a_{33}^*)$, which grows from zero. The transition is continuous, at

$$T_f=T_0+\frac{2Q_{12}u_m}{\alpha_0S} . \tag{21}$$

A free crystal with $a_{11}<0$ behaves differently. Its polar state first equals the unpolarised one in energy when $a_1+a_{11}x+a_{111}x^2=0$ and $a_1+2a_{11}x+3a_{111}x^2=0$ together. Subtracting the first from the second gives $x=-a_{11}/(2a_{111})$, and the first then gives $a_1=a_{11}^2/(4a_{111})$. The polarisation jumps at

$$T_b=T_0+\frac{a_{11}^2}{4\alpha_0a_{111}} . \tag{22}$$

With $a_{111}=260$ MJ m⁹/C⁶, $T_b=750+4900/395.2=762$ K, and the jump is $\sqrt{70/520}=0.367$ C/m², or 36.7 µC/cm². For the film, $T_f=750+141.8/0.38=1123$ K, without a jump. Here $u_m$ and all parameters except $a_1$ are held fixed as the temperature varies.

The change of order is sensitive to $Q_{12}$. The quartic coefficient returns to zero at $|Q_{12}|=\sqrt{-a_{11}S}=0.0196$ m⁴/C², a quarter below the value used. With a smaller $|Q_{12}|$ the film's transition would be discontinuous as well.

### A misfit that leaves the polarisation unchanged

At 300 K the root in (20) is

$$P^2=\frac{-52.9+\sqrt{52.9^2+3(312.8)(260)}}{780}=0.569\ \mathrm{C^2/m^4},$$

so $P=75.4$ µC/cm². The free crystal, with $a_1$ and $a_{11}$ in place of the starred coefficients, has $P_s=75.3$ µC/cm². The coefficients have changed greatly and the polarisation hardly at all.

The reason lies in the derivative of the film energy,

$$\frac{dF}{dP}=\frac{dG_0}{dP}-4Q_{12}P\,\sigma . \tag{23}$$

The free-crystal polarisation remains an equilibrium if the stress at $P_s$ vanishes, which requires

$$u_m=Q_{12}P_s^2 . \tag{24}$$

The substrate then offers just the width that the polarised crystal would choose for itself. In the example this matching misfit is $-1.473\,\%$, close to the imposed $-1.5\,\%$, and the remaining stress is only $-37$ MPa. This figure is a small difference of rough inputs, and even its sign is uncertain: a misfit of $-1.38\,\%$ would give a tension of about 130 MPa. A misfit is measured from the cubic lattice, so a film with a large misfit can be almost free of stress.

The response to a field still differs. Differentiating (23), with $d\sigma/dP=-2Q_{12}P/S$, gives

$$F''=G_0''-4Q_{12}\sigma+\frac{8Q_{12}^2P^2}{S} . \tag{25}$$

At the matching misfit the middle term vanishes and the last remains. The equilibrium width is right, but it can no longer follow a change of $P$. With $P$ taken as the whole polarisation, the relative permittivity along the normal is $1+1/(\varepsilon_0F'')$. It is 68 for the free crystal and 51 for the film.

The effect of other misfits at 300 K, with everything else fixed, is as follows. The last column is the film's energy above the minimum of $G_0$.

| $u_m$ (%) | $T_f$ (K) | $P$ (µC/cm²) | $\sigma$ (MPa) | excess (MJ/m³) |
|---|---|---|---|---|
| −2.0 | 1248 | 78.4 | −729 | 3.83 |
| −1.5 | 1123 | 75.4 | −37 | 0.01 |
| −1.0 | 999 | 72.1 | 638 | 3.03 |

The transition moves by about 250 K per percent of misfit, while the polarisation moves by a few µC/cm². At $-1.0\,\%$ the film is under tension although its cubic lattice would be compressed.

### Domains and in-plane polarisation

The uniform state must compete with other arrangements. The elastic energy in (12) is non-negative wherever it is evaluated. If the energies of domain walls and stray fields are non-negative too, no arrangement of domains can have a mean energy density below the minimum of $G_0$ over all directions of $\mathbf P$. The excess in the table is therefore an upper bound on what domains could gain. At $-1.5\,\%$ it is 0.01 MJ/m³, and at $-1.38\,\%$ about 0.12 MJ/m³, against a free-crystal well depth of 72 MJ/m³. At $-1.0\,\%$ domains could gain up to 3 MJ/m³, and the uniform state is less secure. This argument assumes perfect screening. An uncancelled depolarising field raises the energy of the uniform state. With the metal electrodes estimated below, the bound at $-1.5\,\%$ rises from 0.01 to about 30 MJ/m³, and the argument no longer shows that the uniform state is safe from domains.

Stability against a small in-plane component $P_1$ can be derived directly. The free crystal contributes $(a_1+a_{12}P^2+a_{112}P^4)P_1^2$, where $a_{12}$ and $a_{112}$ couple different components. The spontaneous strains along axes 1 and 2 grow by $Q_{11}P_1^2$ and $Q_{12}P_1^2$. Since the widths are fixed, the elastic strains fall by these amounts, and the elastic energy changes to first order by $-\sigma(Q_{11}+Q_{12})P_1^2$. The spontaneous shear 13 costs nothing because $\sigma_5=0$. The coefficient of $P_1^2$ is

$$A_\parallel=a_1+a_{12}P^2+a_{112}P^4-(Q_{11}+Q_{12})\sigma, \tag{26}$$

and it must be positive. With $a_{12}=750$, $a_{112}=600$ (same units as above) and $Q_{11}=0.09$ m⁴/C², the film at its equilibrium polarisation has

$$A_\parallel=-171+427+194+2=452\ \mathrm{MJ\,m/C^2}.$$

A numerical search over all three components of $\mathbf P$, from 16 starting points, also found its lowest film energy with $\mathbf P$ along the normal.

If $P$ is reduced to zero along the normal, $A_\parallel$ falls to 3.5 MJ m/C². This is a small difference between $-171$ and $+174.5$, so its sign is not reliable with rough parameters. A reversal in which $\mathbf P$ rotates through the plane cannot be excluded.

### Uniform switching

Under an opposing field, $E=dF/dP$, a uniform polar state survives until $F''=0$. From (15) this is $2a_3^*+12a_{33}^*x+30a_{111}x^2=0$, with the root

$$x=\frac{-6a_{33}^*+\sqrt{36a_{33}^{*2}-60a_3^*a_{111}}}{30a_{111}}=0.245\ \mathrm{C^2/m^4}. \tag{27}$$

At $P=\sqrt x=0.495$ C/m² the field is

$$2a_3^*P+4a_{33}^*P^3+6a_{111}P^5=-310+26+47\approx-238\ \mathrm{MV/m},$$

a magnitude of 2.38 MV/cm. The free crystal would need 1.58 MV/cm. The film's value is about 1.6 times an assumed breakdown field of 1.5 MV/cm. A film with that breakdown field would fail before it switched uniformly, but breakdown depends on thickness, defects and pulse length, and a thin epitaxial film that withstood more than 2.4 MV/cm would reverse the comparison. These figures are for ideal electrodes. With the metal electrodes estimated below, the applied field needed falls to 1.83 MV/cm, while the field inside the film at the instability is still 2.36 MV/cm. Switching at lower fields can proceed by the nucleation and growth of reversed domains, which a uniform $P$ cannot describe.

### Imperfect screening and gate dielectrics

Let a linear dielectric of thickness $t$ and relative permittivity $\varepsilon$ lie in series with the film, and put $g=t/\varepsilon$. Without free charge at the interface, the displacement $D=\varepsilon_0E_f+P$ is continuous and the voltage across the dielectric is $Dg/\varepsilon_0$. Short-circuiting the stack requires

$$E_fd+\frac{g}{\varepsilon_0}(\varepsilon_0E_f+P)=0\quad\Rightarrow\quad E_f=-\frac{gP}{\varepsilon_0(d+g)} . \tag{28}$$

Equilibrium is $dF/dP=E_f$. Moving $E_f$ to the left side is the same as adding to $a_3^*$ the amount

$$\Delta a=\frac{g}{2\varepsilon_0(d+g)} . \tag{29}$$

A real electrode screens over a finite depth. With a rough effective screening length of 0.01 nm at each electrode, $g=0.02$ nm and $\Delta a=56.4$ MJ m/C². The polarisation falls from 75.4 to 71.4 µC/cm², the depolarising field is 0.81 MV/cm, and the transition falls by $56.4/0.38=148$ K.

One nanometre of SiO₂ with $\varepsilon=3.9$ has $g=0.256$ nm and adds 715 MJ m/C². The total quadratic coefficient becomes $-313+715=402$ MJ m/C². Since $a_{33}^*>0$, uniform polarisation along the normal then vanishes at zero bias. The oxide does not oppose a uniform in-plane polarisation, which cannot be excluded because the sign of $A_\parallel$ at $P=0$ is uncertain. Strain engineering of this size cannot make up for the oxide in this 20 nm stack. Domains, or charge trapped at the interface, could still preserve local polarisation; (28) excludes both.

### The model beside real films

For lead titanate on strontium titanate, the misfit and the polarisation of roughly 75 µC/cm² rest on rough, rounded parameters. The transition temperature is less certain, because it extrapolates fixed parameters over more than 800 K, and because each 0.1 % of uncertainty in the misfit moves it by 25 K; a misfit of $-1.2\,\%$ would give 1049 K. Of the departures from the model estimated here, imperfect screening has the largest effect: if the film stays uniform, it costs 148 K and 4 µC/cm² with the good electrodes assumed above, and with the oxide it removes the uniform polarisation along the normal. A semiconductor electrode that screens less well than a metal would increase $g$.

The other corrections estimated here are smaller. A rough thermal-expansion mismatch of $2\times10^{-6}$ K⁻¹ changes the misfit by 0.16 % between 300 K and $T_f$, which moves the transition by about 41 K, in a direction set by the sign of the mismatch. If dislocations relax a tenth of the misfit, the transition falls to 1086 K and the polarisation to 74.5 µC/cm². The fall in the transition is proportional to the relaxed fraction, and at about two fifths it would match the 148 K lost to the electrodes. Operation at 400 K gives 72.8 µC/cm². The out-of-plane strain is 5.1 %, nearly all of it the spontaneous part $Q_{11}P^2$. The elastic strain at equilibrium is small, but a crystal so far from the cubic shape need not keep the cubic compliances. The linear measure of strain is also inexact: the quadratic part of a finite strain, $u_3^2/2$, is already 2.6 % of $u_3$. Anharmonic elastic energy has not been estimated.

The formulas apply to films with a cubic perovskite parent and polarisation along its fourfold axis. They do not carry over to ferroelectric hafnia, whose structure and order parameters are different. The input parameters and the main computed values are in the numerical output that follows.

## Values computed for the example and the checks

```
INPUT (rough); a1 = alpha0*(T-T0)
alpha0 0.38 MJ m/(C^2 K), T0 750 K
a11 -70, a12 750 MJ m^5/C^4
a111 260, a112 600, a123 -3700 MJ m^9/C^6
Q11 0.09, Q12 -0.026, Q44 0.07 m^4/C^2
s11 8.0, s12 -2.5, s44 9.0 1/TPa
misfit -1.5 %, T 300 K, d 20 nm
COEFFICIENTS
a1 free: -171.0 MJ m/C^2
shift -2*Q12*um/S: -141.8 MJ m/C^2
a3 film: -312.8 MJ m/C^2
shift Q12^2/S: 122.9 MJ m^5/C^4
a33 film: 52.9 MJ m^5/C^4
quartic, all strains clamped: 437.4 MJ m^5/C^4
FREE CRYSTAL AND FILM
transition, free: 762.4 K
jump of P there, free: 36.7 uC/cm^2
transition, film (continuous): 1123.2 K
P free: 75.27 uC/cm^2
P film: 75.44 uC/cm^2
matching misfit: -1.473 %
in-plane film stress: -37.1 MPa
permittivity free: 68.0 (relative)
permittivity film: 50.9 (relative)
uniform switching field free: 1.58 MV/cm
uniform switching field film: 2.38 MV/cm
in-plane coefficient at P film: 452.5 MJ m/C^2
its least value, P film to 0: 3.5 MJ m/C^2
free-crystal well depth: 72.07 MJ/m^3
MISFIT SCAN: um %, a3 MJ m/C^2, T K, P uC/cm^2,
  stress MPa, excess energy MJ/m^3
  -2.0, -360.1, 1248, 78.42, -729, 3.829
  -1.5, -312.8, 1123, 75.44, -37, 0.010
  -1.0, -265.5, 999, 72.08, 638, 3.030
NEGLECTED EFFECTS
electrodes: 0.01 nm effective screening length each (rough)
  added to a3: 56.4 MJ m/C^2
  P film becomes: 71.4 uC/cm^2
  depolarising field: -0.81 MV/cm
  transition falls by: 148 K
1 nm SiO2 (3.9) adds to a3: 714.8 MJ m/C^2
  a3 then (uniform P = 0): 402.0 MJ m/C^2
thermal expansion mismatch 2e-6 1/K (rough)
  misfit change up to transition: 0.16 %
  transition moves by about: 41 K
P if 10 % of misfit relaxes: 74.5 uC/cm^2
  transition then: 1086 K
P film at 400 K: 72.8 uC/cm^2
breakdown field (rough input): 1.5 MV/cm
switching/breakdown field: 1.58 (ratio)
out-of-plane strain: 5.14 %
|Q12| at which a33 = 0: 0.0196 m^4/C^2
```
